RANGE-SEPARATED HYBRIDS: THE ASYMPTOTIC POTENTIAL

1. Conventions and statement

Hartree atomic units are used: lengths in bohr, energies in hartree. The system is a finite molecule with N electrons, total nuclear charge Z and net charge Q = Z − N. The origin lies in the molecule. The letter r denotes a point or its distance from the origin, and r̂ is its direction.

The orbitals are real and orthonormal and form one determinant. Exchange acts within one spin. Orbital sums therefore run over the occupied orbitals of one spin, n is the density of that spin, and φ_h is its highest occupied orbital.

Fock exchange is evaluated with the interaction

  w(s) = [α + β erf(ωs)]/s,  s = |r − r′|,  ω > 0.  (1)

With λ = α + β and erfc = 1 − erf,

  w(s) = λ/s − β erfc(ωs)/s.  (2)

The Fock fraction thus runs from α at s = 0 to λ as s → ∞. Exchange for the complement 1/s − w(s), together with correlation, is assigned to a semilocal energy E_sl. Its integrand depends on the densities and their gradients at one point, possibly also on the kinetic energy densities, and vanishes where there is no density.

The Fock energy of one spin and its operator are

  E_K = −½ Σ_ij ∬ φ_i(r)φ_j(r) w(s) φ_i(r′)φ_j(r′) d³r d³r′,  (3)

  (K̂φ)(r) = −Σ_j φ_j(r) ∫ φ_j(r′) w(s) φ(r′) d³r′.  (4)

Variation of (3) gives ½ δE_K/δφ_i = K̂φ_i. In the generalized Kohn–Sham equations K̂ stands beside the nuclear potential v_ne, the Hartree potential v_H and the semilocal potential v_sl. Since K̂ is nonlocal, "its potential" needs a definition. We take its local value on the highest occupied orbital:

  v_K(r) = (K̂φ_h)(r)/φ_h(r).  (5)

The ωB97X form is defined by β = 1 − α, so that w = erf(ωs)/s + α erfc(ωs)/s. Its semilocal exchange for one spin is

  ∫ n ε_SR(n) g(x) d³r,  g = Σ_i c_xi tⁱ,  t = γx²/(1 + γx²).  (6)

Here x = |∇n|/n^(4/3), γ is a positive constant, and the finite sum starts at i = 0. The quantity ε_SR is the exchange energy per electron of the uniform gas with interaction erfc(ωs)/s. Likewise ε_LR belongs to erf(ωs)/s.

Three statements are to be derived, under the premises listed with each route.

(I) v_K tends to −λ/r at large r.
(II) The semilocal remainder adds no 1/r term, so the whole potential acting on φ_h tends to −(Q + λ)/r.
(III) In ωB97X the uniform-gas limit of exchange requires c_x0 + α = 1.

2. Route 1: the operator in real space

Premises.

A1. The occupied orbitals are bounded and decay exponentially.
A2. Along the ray on which r → ∞, every ratio φ_j/φ_h stays bounded.
A3. Far out, n is spherical, with decay rate a(r) = −n′/n → 2κ > 0 and a′ = O(r⁻²). The semilocal exchange is a sum of terms from the two classes of step 5. Any further semilocal term, correlation included, has a multiplicative potential that falls faster than 1/r.

Step 1. Pair densities.

Put ρ_j = φ_jφ_h. Equations (4) and (5) give

  v_K(r) = −Σ_j [φ_j(r)/φ_h(r)] M_j(r),  M_j(r) = ∫ ρ_j(r′) w(s) d³r′.  (7)

Orthonormality gives ∫ρ_j d³r′ = δ_jh. The Cauchy–Schwarz inequality gives ∫|ρ_j| d³r′ ≤ 1. By A1, |ρ_j(r′)| ≤ C exp(−br′) for some positive C and b.

Step 2. The erfc part of M_j.

Insert (2) and cut the erfc integral at r′ = r/2.

In the inner region s > r/2. Since erfc(y) ≤ exp(−y²) for y ≥ 0, this region contributes at most (2/r) exp(−ω²r²/4) in magnitude.

In the outer region |ρ_j| ≤ C exp(−br/2). The kernel has the finite integral

  ∫ [erfc(ωs)/s] d³s = 4π ∫₀^∞ s erfc(ωs) ds = π/ω².

This region therefore contributes at most (πC/ω²) exp(−br/2). Both bounds fall faster than any power of 1/r.

Step 3. The Coulomb part of M_j.

For r′ < r/2 expand 1/s = 1/r + r̂·r′/r² + O(r′²/r³). The outer region is again exponentially small. With the dipole d_j = ∫ r′ρ_j(r′) d³r′, where r′ is the position vector,

  M_j(r) = λ [δ_jh/r + d_j·r̂/r²] + O(r⁻³).  (8)

The term j = h carries a unit monopole. Orthogonality removes the monopole from every other term.

Step 4. The sum over orbitals.

Insert (8) in (7). By A2 the prefactors are bounded, so

  v_K(r) = −λ/r − (λ/r²) Σ_j (φ_j/φ_h) d_j·r̂ + O(r⁻³).  (9)

This is (I). The leading term is the exchange of φ_h with itself and does not contain ω. For λ = 0 the Coulomb part of (2) is absent, and by the bounds on the erfc part v_K falls faster than any power of 1/r.

Step 5. The semilocal remainder.

Write an exchange term as ∫e d³r with e = −n^(4/3) F(n, x). The explicit dependence on n allows for attenuation through ω. Subscripts on F denote partial derivatives. For a spherical, decreasing density the Euler–Lagrange derivative is

  v = ∂e/∂n − ∇·(∂e/∂∇n)
   = −n^(1/3) [(4/3)(F − xF_x) + nF_n] − r⁻² d(r²F_x)/dr.

By A3, n^(1/3) = a/x, dn/dr = −an and dx/dr = x(a/3 + a′/a). Carrying out the radial derivative gives

  v = −(a/x) [(4/3)(F − xF_x) + nF_n + x²F_xx/3 − nxF_nx]
    − (a′/a) xF_xx − (2/r) F_x.  (10)

Class (a): F, nF_n, xF_x, x²F_xx and nxF_nx are bounded. Every term of (10) is then O(1/x), that is O(n^(1/3)), and v decays exponentially. Local-density exchange, with constant F, is in this class.

Class (b): F = x/(6L) with L = ln 2x, the large-x form of B88 exchange. Here

  F − xF_x = x/(6L²),  F_x = 1/(6L) − 1/(6L²),
  xF_xx = −1/(6L²) + 1/(3L³).

Since L/r → 2κ/3, equation (10) gives

  v = −a/(6L²) − 1/(3rL) + O(r⁻³),

  r²v → −3/(4κ) − 1/(2κ) = −5/(4κ).  (11)

In both classes rv → 0.

Step 6. The whole potential.

The multipole expansion of nuclei and total electron density gives v_ne + v_H = −Q/r + O(r⁻²). Adding (9) and using step 5 with A3,

  r (v_ne + v_H + v_K + v_sl) → −(Q + λ).  (12)

This is (II).

Step 7. The uniform gas.

Fill a Fermi sphere of radius k = (6π²n)^(1/3). The density matrix of one spin is D(s) = 3n j₁(ks)/(ks), with j₁ the spherical Bessel function. Equation (3) gives the energy per electron

  ε[w] = −(2π/n) ∫₀^∞ D(s)² w(s) s² ds.  (13)

This is linear in w, so the full Coulomb value is ε_LR + ε_SR. In ωB97X the Fock part supplies ε_LR + αε_SR. In the uniform gas x = 0 and g = c_x0, so (6) supplies c_x0 ε_SR. Equality with the Coulomb value means

  (α + c_x0 − 1) ε_SR = 0.

The integrand of (13) has one sign, so ε_SR < 0. Hence c_x0 + α = 1, which is (III).

Equation (13) also places (6) in class (a). With y = ks, the ratio ε_SR/n^(1/3) is a constant times an average of erfc(ωy/k) over y, with a weight independent of n. Both erfc(ωy/k) and its derivative with respect to ln k are bounded. So are t, x dt/dx and x² d²t/dx².

3. Route 2: the energy of a displaced charge, in Fourier space

The method is to move a small part of the highest orbital to a distance R and to read the potential from the energy.

Premises.

B1. The occupied orbitals are smooth trial functions that vanish outside a ball containing the nuclei.
B2. A smooth, normalized, spherical packet χ of fixed shape is centred at the point R. It vanishes outside a second ball, which does not meet the first.
B3. Energies are averaged over the direction of R, written with a bar. For the potential, the weight of the packet goes to zero first, and R → ∞ afterwards.

Step 1. The trial determinant.

Replace φ_h by

  ψ = √p φ_h + √η χ,  p + η = 1.

The packet overlaps no occupied orbital, so the set stays orthonormal. The weight η now sits at R, and the molecule left behind has charge Q + η.

Step 2. Terms that do not depend on R.

The kinetic energy and E_sl are integrals of local quantities. Each splits into one integral over the molecule and one over the packet. Translation of the packet changes neither integral. Hence E_sl is independent of R, whatever its integrand.

Step 3. The Fock energy.

Because χφ_j = 0 for all occupied j, the pair densities that involve ψ are

  φ_jψ = √p φ_jφ_h for j ≠ h,  ψ² = pφ_h² + ηχ².

The packet enters (3) through the term i = j = h alone. Squaring out ψ² gives

  E_K = E_0(p) − pηW(R) − ½η²W_0,  (14)

  W(R) = ∬ χ(r)² w(s) φ_h(r′)² d³r d³r′.

Here E_0 collects the terms within the molecule. W_0 is the integral of χ² with itself through w. Neither depends on R.

Step 4. From energy to potential.

Treat p and η as independent in (14). Then ∂ψ/∂η = χ/(2√η), and on the packet ψ = √η χ. With ½ δE_K/δψ = K̂ψ,

  ∂E_K/∂η = (1/√η) ∫ χ K̂ψ d³r = ∫ χ² (K̂ψ/ψ) d³r.

The last integral is ⟨v_K⟩, the local value (5) averaged over the packet. Differentiating (14),

  ⟨v_K⟩ = −pW(R) − ηW_0 → −W(R)  as η → 0, p → 1.  (15)

Step 5. W at large R.

The transform of 1/s is 4π/q². The function erf(ωs)/s is the potential of a unit Gaussian charge with form factor exp(−q²/4ω²). The transform of (1) is therefore 4πm(q)/q², with

  m(q) = α + β exp(−q²/4ω²).  (16)

Let S(q) be the product of the form factors of φ_h² and of the packet density taken about its own centre, averaged over the direction of q. Normalization gives S(0) = 1. Averaging over the direction of R turns exp(iq·R) into sin(qR)/(qR). The convolution theorem then yields

  R W̄(R) = (2/π) ∫₀^∞ m(q) S(q) [sin(qR)/q] dq.  (17)

By B1 and B2, the product mS is smooth and decays rapidly, so it has bounded variation. Dirichlet's integral theorem applies: as R → ∞ the integral tends to π/2 times the value of mS at q = 0. Thus

  R W̄(R) → m(0) = α + β = λ.  (18)

With (15) this is (I). The tail is fixed by the coefficient of 4π/q² at q = 0.

Step 6. The whole energy.

Averaged over directions, the packet is a spherical shell of charge −η around a molecule of charge Q + η. By Newton's shell theorem their electrostatic interaction is −η(Q + η)/R. Add (14) with p = 1 − η:

  Ē(R) − E(∞) = −η(Q + η)/R − η(1 − η) W̄(R).  (19)

Divide by η and let η → 0. The energy per unit displaced charge is −Q/R − W̄(R), which tends to −(Q + λ)/R. By step 2 the semilocal energy has no share in it. This is (II) in the packet sense.

At finite η, equations (18) and (19) give

  R [Ē(R) − E(∞)] → −η(Q + 1) + (1 − λ) η(1 − η).  (20)

A whole electron, η = 1, feels −(Q + 1)/R for every λ. The coefficient of 1/R is linear in η if and only if λ = 1.

Step 7. The uniform gas.

Two plane waves whose wave vectors differ by q exchange through 4πm(q)/q². The fraction of the Fermi sphere that stays inside the sphere after a shift by q is

  f(q) = 1 − 3q/(4k) + q³/(16k³),  0 ≤ q ≤ 2k,

where k is the Fermi wave number. Summing over pairs gives the exchange energy per electron

  ε = −½ ∫ [4πm(q)/q²] f(q) d³q/(2π)³ = −(1/π) ∫₀^(2k) m(q) f(q) dq.  (21)

For the Coulomb interaction m = 1 and ε = −3k/(4π).

At zero gradient the semilocal term (6) is (21) with the weight c_x0 [1 − exp(−q²/4ω²)]. Adding this to (16) with β = 1 − α gives the total weight

  1 + (α + c_x0 − 1) [1 − exp(−q²/4ω²)].

The last bracket and f are both positive for 0 < q < 2k. The energy therefore equals −3k/(4π) if and only if c_x0 + α = 1. This is (III).

At q = 0 the total weight is 1 for any c_x0. The condition on c_x0 thus concerns the short-range part and is separate from the condition λ = 1 on the tail.

4. The named forms and a model 3s Rydberg orbital

The parameters below are taken as the definitions of the functionals. For the generic long-range-corrected (LC) form, the value of ω is assumed.

  Form | α | β | ω (1/bohr) | λ
  LC | 0 | 1 | 0.4 | 1
  ωB97X | 0.157706 | 0.842294 | 0.3 | 1
  CAM-B3LYP | 0.19 | 0.46 | 0.33 | 0.65
  HSE06 | 1/4 | −1/4 | 0.11 | 0

By (I), v_K tends to −1/r for LC and ωB97X and to −0.65/r for CAM-B3LYP. HSE06 has no Coulomb tail. By (III), ωB97X has c_x0 = 0.842294.

Model. Take a neutral process-gas molecule, such as H₂O, with one electron promoted to a 3s Rydberg orbital. That orbital is occupied and is φ_h. The remaining core is assumed to be a point charge +1, and its exchange with the Rydberg electron is left out. The radial probability density is assumed to have the fixed nodeless form

  P(r)² = (2ζ)⁷ r⁶ exp(−2ζr)/6!,

with assumed ζ = 0.7 per bohr. The mean radius is 7/(2ζ) = 5 bohr. All numbers below belong to this model, not to the real molecule.

The term j = h is all that remains of (7). At fixed r and r′, the angular average of w is (1/(2rr′)) ∫ s w(s) ds, taken from |r − r′| to r + r′. An antiderivative of s w(s) is

  G(s) = αs + β [s erf(ωs) + exp(−ω²s²)/(ω√π)].

Hence

  −r v_K(r) = ∫₀^∞ P(r′)² [G(r + r′) − G(|r − r′|)]/(2r′) dr′.  (22)

Values of −r v_K from (22):

  r (bohr) | LC | ωB97X | CAM-B3LYP | HSE06
  5 | 0.841 | 0.817 | 0.547 | 0.096
  10 | 0.995 | 0.992 | 0.646 | 0.040
  20 | 1.000 | 1.000 | 0.650 | 0.001
  40 | 1.000 | 1.000 | 0.650 | 0

At 5 bohr, inside the orbital, the first three entries lie below their λ. At 40 bohr all four agree with λ to three decimals.

The Fourier formula (17) gives the same quantity when the packet is shrunk to a point. The form factor of the model orbital is

  S(q) = (1 − 10z²/3 + z⁴)/(1 + z²)⁶,  z = q/(2ζ).

For CAM-B3LYP at 10 bohr, (17) gives 0.64640 and (22) gives 0.64640.

Self-interaction. Outside the orbital and for ωr ≫ 1, the core supplies −1/r, the orbital's own Hartree potential +1/r, and Fock exchange −λ/r. The last two leave the repulsion (1 − λ)/r. For CAM-B3LYP at 20 bohr the sum of this Hartree potential and v_K is 0.476 eV. For LC and ωB97X the 1/r terms of the two cancel, and the tail is that of the core.

Vacant orbital. Now leave the 3s orbital empty and call it φ_v. Assume that it is bounded and that the ratios φ_j/φ_v stay bounded along the ray. It is orthogonal to every occupied orbital, so each pair density φ_jφ_v has zero monopole. Steps 1 to 4 of route 1 then give K̂φ_v/φ_v = O(r⁻²). With Q = 0 and A3, the vacant orbital sees no Coulomb tail for any λ. The term −λ/r requires the orbital to appear in the sum in (4).

5. What each route assumes

Common to both. The system is finite, the state is one determinant, and "potential" means the local value (5) on an occupied orbital. The parameter ω is positive and is held fixed as the distance grows. The order of these limits matters: at ω = 0 equation (1) becomes α/s, and the tail is −α/r instead of −(α + β)/r.

Route 1. Premise A1 controls the erfc part and the remainder of the multipole expansion. Premise A2 keeps the terms j ≠ h at order r⁻². It excludes a ray in a nodal surface of φ_h on which another occupied orbital is nonzero.

Premise A3 restricts the semilocal form, and the restriction is needed. The choice F = μx, with constant μ, reduces (10) to v = −2μ/r, which is a semilocal Coulomb tail. Under A1 to A3 the route gives a pointwise limit along the ray, together with the dipole correction in (9).

Route 2. Premises B1 and B2 remove all overlap between molecule and packet. This makes the local energies additive and reduces the R dependence of E_K to one term. No ratio of orbitals is bounded, no multipole series is used, and the orbitals need not solve any equation. The semilocal integrand is arbitrary and may contain the kinetic energy density.

Premise B3 makes the result an average over the packet and over directions. Because the packet keeps its shape, this route does not fix the pointwise decay of v_sl on an exponential density. That decay, such as the r⁻² law (11), comes from route 1. The limit η → 0 selects the tail of an orbital whose weight stays on the molecule; at finite η equation (20) holds instead.

Uniform gas. Both derivations of (III) assume β = 1 − α, the form (6), and that exchange by itself reproduces the uniform-gas exchange energy. Route 1 uses the fixed sign of the integrand in (13). Route 2 uses the positivity of f(q) in (21). Neither uses the premises on the tail, and the condition c_x0 + α = 1 is the same at every density and every ω > 0.